# Phonon spin-flip scattering and the $T^5$ spin relaxation rate of metals, part 2

We seek the phonon-limited spin lifetime $T_1$ of a nonmagnetic metal with an inversion centre. Hartree atomic units are used, with $k_B=1$ and $\beta=1/T$. Tests are assertions in a program. The crystal has $N_c$ cells of volume $\Omega_0$ at lattice points $\mathbf R$, a real, even, screened form factor $v(\mathbf Q)$ and spin-orbit parameter $\lambda$. The Bloch matrix $H(\mathbf k)$ is the kinetic energy plus $h(\mathbf k+\mathbf G,\mathbf k+\mathbf G')$, with

$$h(\mathbf p',\mathbf p)=v(\mathbf p'-\mathbf p)\,[\,1+i\lambda\,\boldsymbol\sigma\cdot(\mathbf p'\times\mathbf p)\,],\qquad h(\mathbf p',\mathbf p)^\dagger=h(\mathbf p,\mathbf p').\tag{2}$$

$\mathcal K=I\Theta$ (inversion times time reversal) is antiunitary, with $\mathcal K^2=-1$. The Fermi-surface doublet obeys $|{\Downarrow}\rangle=\mathcal K|{\Uparrow}\rangle$ and $\langle{\Downarrow}|\sigma_z|{\Uparrow}\rangle=0$; $s=\langle{\Uparrow}|\sigma_z|{\Uparrow}\rangle$. Operators commuting with $\mathcal K$ are called $\mathcal K$-even. Lemma: they obey (5) between doublets, and if Hermitian are multiples of the identity inside one doublet.

For a phonon $\mathbf q$ with real polarisation $\mathbf e$, set $\mathbf k_{2,1}=\mathbf K\pm\frac12\mathbf q$, $\mathbf Q=\mathbf G-\mathbf G'$, $\Pi_{GG'}=\mathbf e\cdot(\mathbf K+\mathbf G)\,\delta_{GG'}$ and $m_{\alpha\beta}=\langle\mathbf k_2\alpha|W_{\mathbf q}|\mathbf k_1\beta\rangle$. States $|1\rangle,|2\rangle$ and energies $E_1,E_2$ belong to $\mathbf k_1,\mathbf k_2$. $W^E$ (Elliott) is the spin-independent part of $W_{\mathbf q}$, $W^Y$ (Yafet) the spin-orbit part. Also $W_{\mathbf q}^\dagger=-W_{-\mathbf q}$.

$$m_{\Downarrow\Downarrow}=m_{\Uparrow\Uparrow}^*,\qquad m_{\Downarrow\Uparrow}=-m_{\Uparrow\Downarrow}^*,\tag{5}$$

$$W_{\mathbf q}(\mathbf K)_{GG'}=\mathbf e\cdot(\mathbf Q+\mathbf q)\,h(\mathbf k_2+\mathbf G,\mathbf k_1+\mathbf G')=W^E+W^Y,\tag{6}$$

$$[\Pi,X]_{GG'}=\mathbf e\cdot(\mathbf G-\mathbf G')\,X_{GG'}=\mathbf e\cdot\mathbf Q\,X_{GG'}.\tag{9}$$

$$W^E_0+W^Y_0=[\Pi,H(\mathbf K)],\qquad m_{\alpha\beta}(\mathbf K,0)=(E_\beta-E_\alpha)\langle\alpha|\Pi|\beta\rangle=0.\tag{10}$$

$$m_{\Downarrow\Uparrow}(\mathbf K,-\mathbf q)=-m_{\Uparrow\Downarrow}(\mathbf K,\mathbf q)^*=+m_{\Downarrow\Uparrow}(\mathbf K,\mathbf q),\qquad m_{\Uparrow\Uparrow}(\mathbf K,-\mathbf q)=-m_{\Uparrow\Uparrow}(\mathbf K,\mathbf q)^*.\tag{12}$$

$$m_{\Downarrow\Uparrow}=B\,q^2+O(q^4),\qquad m_{\Uparrow\Uparrow}=\Xi\,q+O(q^2),\tag{13}$$

The Elliott flip amplitude alone tends to a nonzero constant at $q=0$. The model of A.11 is bcc with $a=8$ bohr, 13 plane waves, $v(Q)=v_0e^{-r_0^2Q^2/2}$, $v_0=-0.08$ Ha, $r_0=2$ bohr and $\lambda=0.1$ bohr$^2$.

## A.6 Order $q^2$: the coefficients $\Xi$ and $B$

A direct expansion of $\langle\mathbf k_2|W|\mathbf k_1\rangle$ to second order needs second derivatives of the states, because $W$ itself is of order $q^0$. An exact rearrangement removes the zeroth-order operator first, after which first derivatives suffice.

Write $\mathbf p'=\mathbf K+\mathbf G$, $\mathbf p=\mathbf K+\mathbf G'$, $h_K=h(\mathbf p',\mathbf p)$, $h_{21}=h(\mathbf p'+\frac12\mathbf q,\mathbf p-\frac12\mathbf q)$, $\Delta=h_{21}-h_K$, and $H_{1,2}=H(\mathbf k_{1,2})$. In $H_{2,1}$ the kinetic energy is $\frac12p^2\pm\frac12\mathbf q\cdot\mathbf p+\frac18q^2$, and the cross product is $(\mathbf p'\pm\frac12\mathbf q)\times(\mathbf p\pm\frac12\mathbf q)=\mathbf p'\times\mathbf p\pm\frac12(\mathbf p'\times\mathbf q+\mathbf q\times\mathbf p)=\mathbf p'\times\mathbf p\pm\frac12\mathbf Q\times\mathbf q$. Sum and difference are therefore exact polynomials:

$$\tfrac12(H_1+H_2)=H(\mathbf K)+\tfrac18q^2,\qquad H_2-H_1=\mathcal V,\qquad\mathcal V_{GG'}=\mathbf q\cdot\mathbf p\,\delta_{GG'}+i\lambda\,v(\mathbf Q)\,\boldsymbol\sigma\cdot(\mathbf Q\times\mathbf q).\tag{15}$$

$\mathcal V=\mathbf q\cdot\nabla_{\mathbf K}H$ is Hermitian and $\mathcal K$-even, so by the lemma it equals $\mathbf q\cdot\mathbf v$ times the identity in the doublet, with $\mathbf v$ the band velocity. By (6) and (9),

$$W=\mathbf e\cdot\mathbf q\,h_{21}+[\Pi,h_K]+[\Pi,\Delta],\qquad[\Pi,h_K]=[\Pi,\tfrac12(H_1+H_2)],$$

since the kinetic energy and the constant commute with $\Pi$. Substitute $\frac12(H_1+H_2)=H_1+\frac12\mathcal V$ where it stands to the right of $\Pi$ and $H_2-\frac12\mathcal V$ where it stands to the left:

$$[\Pi,h_K]=\Pi H_1-H_2\Pi+\tfrac12(\Pi\mathcal V+\mathcal V\Pi).$$

Between eigenstates of $H_2$ and $H_1$ the first two terms give energies, and the exact identity is

$$m=(E_1-E_2)\langle2|\Pi|1\rangle+\langle2|\,\mathbf e\cdot\mathbf q\,h_{21}+\tfrac12\{\Pi,\mathcal V\}+[\Pi,\Delta]\,|1\rangle.\tag{16}$$

Every term is now at least of first order. The energy difference is odd in $\mathbf q$ at fixed $\mathbf K$, so $E_1-E_2=-\mathbf q\cdot\mathbf v+O(q^3)$.

To expand $\Delta$, the cross product in $h_{21}$ is $(\mathbf p'+\frac12\mathbf q)\times(\mathbf p-\frac12\mathbf q)=\mathbf p'\times\mathbf p+\frac12\mathbf q\times(\mathbf p+\mathbf p')$, because $-\frac12\mathbf p'\times\mathbf q=\frac12\mathbf q\times\mathbf p'$ and $\mathbf q\times\mathbf q=0$. With

$$S_0=1+i\lambda\,\boldsymbol\sigma\cdot(\mathbf p'\times\mathbf p),\qquad S_1=\tfrac i2\lambda\,\boldsymbol\sigma\cdot[\mathbf q\times(\mathbf p+\mathbf p')],$$

and $v(\mathbf Q+\mathbf q)=v+v_1+v_2+\dots$, where $v_1=\mathbf q\cdot\nabla v(\mathbf Q)$ and $v_2=\frac12(\mathbf q\cdot\nabla)^2v(\mathbf Q)$, the product $h_{21}=(v+v_1+v_2)(S_0+S_1)$ gives

$$\Delta_1=v_1S_0+vS_1,\qquad\Delta_2=v_2S_0+v_1S_1.\tag{17}$$

Collecting orders in (16),

$$D_1=\mathbf e\cdot\mathbf q\,h_K+\tfrac12\{\Pi,\mathcal V\}+[\Pi,\Delta_1]-(\mathbf q\cdot\mathbf v)\,\Pi,\qquad D_2=\mathbf e\cdot\mathbf q\,\Delta_1+[\Pi,\Delta_2],\tag{18}$$

and $m=\langle2|D_1+D_2|1\rangle+O(q^3)$.

$D_1$ is the deformation-potential operator. All its factors are $\mathcal K$-even and its coefficients are real, so it is $\mathcal K$-even. It is Hermitian term by term. The first, second and fourth terms are so by inspection. For the third, (2) gives $h_{21}(\mathbf q)^\dagger=h_{21}(-\mathbf q)$, so the odd order $\Delta_1$ is anti-Hermitian, and $[\Pi,\Delta_1]^\dagger=[\Delta_1^\dagger,\Pi]=[\Pi,\Delta_1]$. By the lemma, $D_1$ in the doublet at $\mathbf K$ is a real multiple of the identity,

$$\Xi\,q=\langle{\Uparrow}|D_1|{\Uparrow}\rangle=\langle{\Downarrow}|D_1|{\Downarrow}\rangle,\qquad\langle{\Downarrow}|D_1|{\Uparrow}\rangle=0,\tag{19}$$

which proves again that the total flip amplitude has no linear term.

At second order the states change: $|2\rangle=|u\rangle+\frac12|\partial u\rangle$ and $|1\rangle=|u\rangle-\frac12|\partial u\rangle$, with $\partial=\mathbf q\cdot\nabla_{\mathbf K}$. Differentiating $(H-E)u=0$ gives $(H-E)\partial u=-(\mathcal V-\mathbf q\cdot\mathbf v)u$. Projection on a state $n$ outside the doublet fixes the outer part,

$$|\delta u\rangle=\sum_{n\notin\text{doublet}}|n\rangle\frac{\langle n|\mathcal V|u\rangle}{E-E_n}.\tag{20}$$

Projection on the doublet gives $0=0$, so the inner part is set by the choice of basis. Orthonormality makes the matrix $\langle\alpha|\partial\beta\rangle$ anti-Hermitian, and $\partial{\Downarrow}=\mathcal K\,\partial{\Uparrow}$, so

$$|\partial{\Uparrow}\rangle=|\delta{\Uparrow}\rangle+\alpha|{\Downarrow}\rangle+i\gamma|{\Uparrow}\rangle,\qquad|\partial{\Downarrow}\rangle=|\delta{\Downarrow}\rangle-\alpha^*|{\Uparrow}\rangle-i\gamma|{\Downarrow}\rangle,$$

with real $\gamma$. The bra $\langle\partial{\Downarrow}|$ contains $-\alpha\langle{\Uparrow}|$. Differentiating the condition $\langle{\Downarrow}|\sigma_z|{\Uparrow}\rangle=0$, the terms in $\gamma$ multiply the vanishing element itself, and the terms in $\alpha$ are $-\alpha s$ from the bra and $\alpha(-s)$ from the ket. Hence

$$\alpha=\frac{\langle\delta{\Downarrow}|\sigma_z|{\Uparrow}\rangle+\langle{\Downarrow}|\sigma_z|\delta{\Uparrow}\rangle}{2s}.\tag{21}$$

The second-order flip amplitude is $\langle{\Downarrow}|D_2|{\Uparrow}\rangle+\frac12\langle\partial{\Downarrow}|D_1|{\Uparrow}\rangle-\frac12\langle{\Downarrow}|D_1|\partial{\Uparrow}\rangle$. The terms in $\gamma$ drop out by (19). The terms in $\alpha$ are $\frac12(-\alpha)\Xi q$ and $-\frac12\alpha\,\Xi q$. The result is

$$B\,q^2=\langle{\Downarrow}|D_2|{\Uparrow}\rangle+\tfrac12\big[\langle\delta{\Downarrow}|D_1|{\Uparrow}\rangle-\langle{\Downarrow}|D_1|\delta{\Uparrow}\rangle\big]-\alpha\,\Xi\,q.\tag{22}$$

All quantities are homogeneous in $\mathbf q$, so $\Xi$ and $B$ are obtained by inserting the unit vector $\hat{\mathbf q}$. One diagonalisation at $\mathbf K$ gives both for all directions. Equations (19) and (22) are tested against amplitudes from separate diagonalisations at $\mathbf k_1$ and $\mathbf k_2$, extrapolated to $q=0$, to $10^{-5}$ relative to $|\Xi|$ and $|B|$. The test also requires the last term of (22) to exceed ten times the residual, so that its presence is probed.

Equation (22) shows where the expansion has a short range. A small gap $E_n-E$ enlarges (20), and a small $s$ enlarges (21). At such spin hot spots the $q^2$ form holds only for $q$ below the scale on which the states change, and the onset of the $T^5$ law moves to lower temperature.

## A.7 Crystals with a basis, and crystals without inversion

Let atoms sit at $\boldsymbol\tau_s$, with the partner $\bar s$ of the same species at $-\boldsymbol\tau_s$, and let the displacement be $\mathbf e_s\,e^{i\mathbf q\cdot(\mathbf R+\boldsymbol\tau_s)}$. The phase $e^{-i(\mathbf Q+\mathbf q)\cdot\boldsymbol\tau_s}$ from the atomic position combines with $e^{i\mathbf q\cdot\boldsymbol\tau_s}$, and

$$W=\sum_s\mathbf e_s\cdot(\mathbf Q+\mathbf q)\,h_s\,e^{-i\mathbf Q\cdot\boldsymbol\tau_s}.\tag{23}$$

This is $\mathcal K$-even if $\mathbf e_{\bar s}=\mathbf e_s^*$, for then the terms $s$ and $\bar s$ carry conjugate coefficients. Eigenvectors can be chosen so. The force constants are real, so $\mathsf D_{st}(-\mathbf q)=\mathsf D_{st}(\mathbf q)^*$ for the dynamical matrix. Inversion gives $\mathsf D_{\bar s\bar t}(\mathbf q)=\mathsf D_{st}(-\mathbf q)$. The antilinear map $\mathbf e_s\to\mathbf e_{\bar s}^*$ therefore commutes with $\mathsf D(\mathbf q)$ and squares to $+1$, so it has invariant eigenvectors in every eigenspace. The first relation allows $\mathbf e(-\mathbf q)=\mathbf e(\mathbf q)^*$, and with that choice $W_{\mathbf q}^\dagger=-W_{-\mathbf q}$ as before. So (12) holds for the whole mode.

Along a ray $\mathbf q=t\hat{\mathbf q}$ an acoustic mode has a real part even in $t$ and an imaginary part odd in $t$: $\mathbf e_s=\mathbf e+it\,\boldsymbol\Gamma_s+O(t^2)$ with $\boldsymbol\Gamma_{\bar s}=-\boldsymbol\Gamma_s$. The uniform part obeys (10). For the fixed pattern $i\boldsymbol\Gamma_s$, complex conjugation reverses the sign, so $W_{\mathbf q}^\dagger=+W_{-\mathbf q}$, and the steps of (12) make its flip amplitude odd in $\mathbf q$. It starts at order $t$, and multiplied by the explicit $t$ it contributes at order $t^2$. The real $O(t^2)$ part of $\mathbf e_s$ contributes at that order at the lowest. Internal strain changes $B$ and leaves the power alone. For a two-atom version of the model of A.11, with half the form factor on each of the sites $\pm(0.9,0.5,0.3)$ bohr, the program tests that the in-phase amplitude vanishes at $q=0$ and is even, and that the out-of-phase flip amplitude is odd and linear, with slope $4.57\times10^{-6}$ Ha.

Without an inversion centre there is no $\mathcal K$, the doublet splits, and (5) is lost. In a basis of the two-band space that diagonalises $\sigma_z$, the flip amplitude acquires a part odd in $\mathbf q$. With unequal atoms of weights 1 and 0.5 the program tests that this part is nonzero and linear; its slope is $1.06\times10^{-7}$ Ha. The projection of (10) is then the commutator of the $2\times2$ matrices of $\Pi$ and $H$, which need not vanish, and the spin precesses in the splitting between collisions (the Dyakonov-Perel mechanism). The theory below does not apply. In a magnetic crystal $\Theta$ is not a symmetry, and the doublet is absent as well unless the product $I\Theta$ remains a symmetry, as it does in some antiferromagnets.

## A.8 The relaxation rate

The quantised displacement of atoms of mass $M$ is $\mathbf u_{\mathbf R}=\sum_{\mathbf q\nu}(2MN_c\omega_{\mathbf q\nu})^{-1/2}\mathbf e_{\mathbf q\nu}e^{i\mathbf q\cdot\mathbf R}(b_{\mathbf q\nu}+b^\dagger_{-\mathbf q\nu})$. Absorption of $\mathbf q$ and emission of $-\mathbf q$ share the element $g=m/\sqrt{2M\omega}$, in hartree. With phonons in equilibrium, $n=1/(e^{\beta\omega}-1)$, the golden-rule rate for $\mathbf k{\Uparrow}\to\mathbf k'{\Downarrow}$ into an empty state is

$$\frac{2\pi}{N_c}\sum_\nu|g_{\Downarrow\Uparrow}|^2\big[n\,\delta(\varepsilon'-\varepsilon-\omega)+(n+1)\,\delta(\varepsilon'-\varepsilon+\omega)\big].\tag{24}$$

The reverse transition has the same $|g|^2$ by hermiticity, with $n$ and $n+1$ exchanged. Let the two pseudospin populations be Fermi functions $f_\Uparrow,f_\Downarrow$ with chemical potentials $\mu+\delta$ and $\mu-\delta$, with $\delta\ll T$ the same over the Fermi surface; A.10 gives the condition for this. For absorption the forward flow carries $f_\Uparrow(\varepsilon)[1-f_\Downarrow(\varepsilon')]\,n$ and the reverse flow $f_\Downarrow(\varepsilon')[1-f_\Uparrow(\varepsilon)](n+1)$. Using $f/(1-f)=e^{-\beta(\varepsilon-\mu_\sigma)}$ and $(n+1)/n=e^{\beta\omega}$, the ratio of reverse to forward is

$$e^{-\beta(\varepsilon'-\mu+\delta)}\,e^{\beta(\varepsilon-\mu-\delta)}\,e^{\beta\omega}=e^{-2\beta\delta}\qquad(\varepsilon'=\varepsilon+\omega).$$

Emission gives the same ratio. The net flow per cell is $J=(1-e^{-2\beta\delta})P\approx2\beta\delta P$, where $P$ is the equilibrium one-way flow per cell. The imbalance per cell is $S=n_\Uparrow-n_\Downarrow=2N_s\delta$, with $N_s$ the density of states per cell and pseudospin at the Fermi level. Each flip lowers $S$ by 2, so $\dot S=-2J$ and

$$\frac1{T_1}=\frac{2J}{S}=\frac{2\beta P}{N_s}.\tag{25}$$

For uniform $\delta$ the spin moment is $S$ times the Fermi-surface average of $s$, and it decays at the same rate.

To evaluate $P$, insert $\int d\varepsilon\,\delta(\varepsilon-\varepsilon_{\mathbf k})$ and the same for $\mathbf k'$. For $T$ and $\omega$ far below the band energy scale $E_F$, the sums over the constant-energy surfaces may be evaluated at the Fermi level, and only the occupation factors keep their energy dependence. Define, with energies counted from $\mu$,

$$\alpha_s^2F(\omega)=\frac1{N_sN_c^2}\sum_{\mathbf k\mathbf k'\nu}|g_{\Downarrow\Uparrow}|^2\,\delta(\varepsilon_{\mathbf k})\,\delta(\varepsilon_{\mathbf k'})\,\delta(\omega-\omega_{\mathbf k'-\mathbf k,\nu}).\tag{26}$$

For the energy integral put $f=f(\varepsilon)$ and $f'=f(\varepsilon+\omega)$. Then $f(1-f')-f'(1-f)=f-f'$ and $f'(1-f)=e^{-\beta\omega}f(1-f')$, so $f(1-f')=(f-f')/(1-e^{-\beta\omega})$. The integral of $f-f'$ over $\varepsilon$ is the shift $\omega$, and $1/(1-e^{-\beta\omega})=n+1$:

$$\int f(\varepsilon)[1-f(\varepsilon+\omega)]\,d\varepsilon=\omega\,(n+1).\tag{27}$$

This is tested by quadrature. Replacing $\omega$ by $-\omega$ gives $-\omega/(1-e^{\beta\omega})=\omega n$ for emission. Absorption contributes $n\cdot\omega(n+1)$ and emission $(n+1)\cdot\omega n$, so $P=2\pi N_s\int d\omega\,\alpha_s^2F\cdot2\omega\,n(n+1)$, and

$$\frac1{T_1}=8\pi\int_0^\infty d\omega\;\alpha_s^2F(\omega)\,\kappa(\beta\omega),\qquad\kappa(x)=x\,n(n+1)=\frac{x\,e^x}{(e^x-1)^2}=\frac{x}{4\sinh^2(x/2)}.\tag{28}$$

## A.9 The $T^5$ law and the other powers

With $A=\Omega_0/(2\pi)^3$, $N_c^{-1}\sum_{\mathbf k}\delta(\varepsilon_{\mathbf k})\to A\oint dS/v$ and $N_s=A\oint dS/v$, where $v=|\mathbf v|$. At small $\omega$ only acoustic phonons of small $q$ contribute. Let the Fermi surface be smooth in the repeated-zone scheme, with $v\ne0$ and the doublet separated from other bands. Two states on either side of a zone face are then near neighbours like any others, and (13) holds for them, while processes between distinct parts of the surface have a minimum phonon wave vector. Then $\mathbf k'$ lies close to $\mathbf k$, $\mathbf q$ lies in the tangent plane, $dS'=q\,dq\,d\varphi$, $v'=v$ and $\omega=c_\nu(\varphi)q$. Corrections of relative order $q$, from the shift of the midpoint and of $v'$, are odd under $\varphi\to\varphi+\pi$ and vanish in the angular integral, so the first corrections are of relative order $q^2$. With (13),

$$\int_0^\infty q\,dq\,\frac{|B_\nu|^2q^4}{2Mc_\nu q}\,\delta(\omega-c_\nu q)=\frac{|B_\nu|^2}{2Mc_\nu}\Big(\frac\omega{c_\nu}\Big)^4\frac1{c_\nu},$$

and therefore

$$\alpha_s^2F(\omega)=C\omega^4,\qquad C=\frac{A^2}{N_s}\oint\frac{dS}{v^2}\int_0^{2\pi}d\varphi\sum_\nu\frac{|B_\nu(\mathbf k,\varphi)|^2}{2Mc_\nu(\varphi)^6}.\tag{29}$$

Exact energy conservation, $\mathbf q\cdot\mathbf v=\pm c_\nu q$, tilts $\mathbf q$ out of the tangent plane by an angle $c_\nu/v$. The integrand is even in $\mathbf q$, so its first derivative with respect to the tilt is odd in the tangent direction and integrates to zero over $\varphi$. The double delta function in (26) thus costs a relative error $(c/v)^2$, independent of temperature.

For the frequency integral, $e^x/(e^x-1)^2=\sum_{j\ge1}je^{-jx}$ and $\int_0^\infty x^pe^{-jx}dx=p!/j^{p+1}$, so $\int_0^\infty x^pe^x(e^x-1)^{-2}dx=p!\,\zeta(p)$ for $p>1$. The cases $p=5$ and $p=3$ are tested by quadrature. With $\omega=Tx$ and $p=5$,

$$\frac1{T_1}=8\pi\,C\,T^5\cdot120\,\zeta(5)=960\pi\,\zeta(5)\,C\,T^5,\tag{30}$$

with relative corrections of order $T^2$. The five powers come as follows: four from $|m|^2\propto q^4$, minus one from $1/\omega$ in $|g|^2$, and two from the area $q\,dq$ of Fermi surface that a thermal phonon can reach. In general $m\propto q^r$ gives $\alpha^2F\propto\omega^{2r}$ and a rate proportional to $T^{2r+1}$.

The case $r=0$ is the Elliott term alone. Then $\alpha_s^2F$ tends to a constant $C_E$, and since $\kappa(x)\to1/x$ the integral (28) diverges at its lower end. Each further decade in $x$ adds $\ln10$, which is tested for the interval from $10^{-4}$ to $10^{-3}$. On a grid whose smallest frequency is $\omega_{\min}\ll T$, the small-$q$ region contributes $8\pi C_ET\ln(T/\omega_{\min})$ to logarithmic accuracy, a number set by the grid. The same form, with a different constant, results from any violation of (10) that leaves a nonzero flip amplitude at $q=0$, for example from an interpolation that does not preserve it.

At high temperature $\kappa(x)=x^{-1}(1-x^2/12+\dots)$, from $4\sinh^2(x/2)=x^2(1+x^2/12+\dots)$. Then $1/T_1\to8\pi T\int\alpha_s^2F\,d\omega/\omega$, linear in $T$ as long as $T\ll E_F$.

This part has given explicit formulas for $\Xi$ and $B$ and, for a spin imbalance uniform over the Fermi surface, the relaxation rate (28) and its low-temperature $T^5$ law (30). It remains to examine when a uniform imbalance is justified, to work through a numerical example, and to list checks for an implementation.
